# The effective Landé factor as the centroid of one sigma group: test program

```python
# Result under test: in a weak magnetic field the strength-weighted centroid
# of the sigma group with q = M2 - M1 = +1 is shifted by g_eff * mu_B * B,
#   g_eff = (g1+g2)/2 + (g1-g2)*(J1(J1+1)-J2(J2+1))/4.
# J1, g1: lower level; J2, g2: upper level; M1, M2: magnetic numbers.
# L, S: orbital and spin quantum numbers; gs: electron spin factor.
# x = mu_B*B/A: field strength relative to the spin-orbit constant A.
import numpy as np
from scipy import constants as const
from scipy.special import lpmv, factorial


def g_effective(j1, g1, j2, g2):
    return (g1 + g2) / 2 + (g1 - g2) * (j1*(j1+1) - j2*(j2+1)) / 4


def lande(L, S, J, gs=2.0):
    if J == 0:
        return 0.0  # undefined; any value must give the same g_eff
    top = J*(J+1) + S*(S+1) - L*(L+1)
    return 1 + (gs - 1) * top / (2*J*(J+1))


def angular(j):
    """Magnetic numbers (descending), J_z and the raising matrix."""
    m = j - np.arange(int(round(2*j)) + 1)
    raising = np.diag(np.sqrt(j*(j+1) - m[1:]*(m[1:]+1)), 1)
    return m, np.diag(m), raising


def dot_product(ja, jb):
    _, az, ap = angular(ja)
    _, bz, bp = angular(jb)
    return np.kron(az, bz) + (np.kron(ap, bp.T) + np.kron(ap.T, bp)) / 2


def projector(j1, j2):
    """Projector onto total J = j2 in the product of j1 and spin 1."""
    total_sq = 2*dot_product(j1, 1) + (j1*(j1+1) + 2)*np.eye(
        3*int(round(2*j1 + 1)))
    val, vec = np.linalg.eigh(total_sq)
    chosen = vec[:, np.abs(val - j2*(j2+1)) < 1e-8]
    n = int(round(2*j1 + 1))
    return (chosen @ chosen.T).reshape(n, 3, n, 3)


# Projector identities and the centroid, integer and half-integer J
kz = np.diag([1.0, 0.0, -1.0])
rng = np.random.default_rng(1)
pairs_tested = 0
worst_projector = 0.0
for twice in range(0, 10):
    j1 = twice / 2
    for j2 in (j1 - 1, j1, j1 + 1):
        if j2 < 0 or j1 + j2 < 1:
            continue
        P = projector(j1, j2)
        m = angular(j1)[0]
        strength = np.einsum('aiak->ik', P)
        moment = np.einsum('a,aiak->ik', m, P)
        X = j2*(j2+1) - j1*(j1+1)
        W = (2*j2 + 1) / 3
        assert np.allclose(strength, W*np.eye(3), atol=1e-10)
        assert np.allclose(moment, W*(X-2)/4*kz, atol=1e-10)
        ga, gb = rng.uniform(-1, 3, 2)
        for i, q in enumerate((1, 0, -1)):
            w = np.array([P[a, i, a, i] for a in range(len(m))])
            mean = np.sum(w*(gb*(m+q) - ga*m)) / np.sum(w)
            err = abs(mean - q*g_effective(j1, ga, j2, gb))
            worst_projector = max(worst_projector, err)
        pairs_tested += 1
assert worst_projector < 1e-10


# Independent road: diagonalize spin-orbit plus Zeeman energy (units of A)
def term_levels(L, S, x, gs=2.0):
    mL, Lz, _ = angular(L)
    mS, Sz, _ = angular(S)
    nL, nS = len(mL), len(mS)
    H = dot_product(L, S) + x*(np.kron(Lz, np.eye(nS))
                               + gs*np.kron(np.eye(nL), Sz))
    M_all = np.add.outer(mL, mS).ravel()
    levels = {}
    for M in range(-(L+S), L+S+1):
        idx = np.where(np.abs(M_all - M) < 1e-9)[0]
        val, vec = np.linalg.eigh(H[np.ix_(idx, idx)])
        lowest_J = max(abs(L-S), abs(M))
        for k in range(len(idx)):
            full = np.zeros(nL*nS)
            full[idx] = vec[:, k]
            levels[(lowest_J + k, M)] = (val[k], full)
    return levels


def theta_part(l, m, u):
    a = abs(m)
    norm = np.sqrt((2*l+1)/(4*np.pi)*factorial(l-a)/factorial(l+a))
    sign = (-1)**a if m < 0 else 1
    return sign*norm*lpmv(a, l, u)


def dipole(q, S=2):
    """Dipole component q from an L=1 to an L=2 term, by quadrature."""
    u, weight = np.polynomial.legendre.leggauss(12)
    D = np.zeros((5, 3))
    for c, m in enumerate((1, 0, -1)):
        if abs(m + q) <= 2:
            f = (theta_part(2, m+q, u) * theta_part(1, q, u)
                 * theta_part(1, m, u))
            D[2 - (m+q), c] = 2*np.pi*np.sum(weight*f)
    return np.kron(D, np.eye(2*S + 1))


DIPOLE = {q: dipole(q) for q in (1, 0, -1)}


def components(J1, J2, q, low, up):
    rows = []
    for M1 in range(-J1, J1+1):
        M2 = M1 + q
        if abs(M2) <= J2:
            e1, v1 = low[(J1, M1)]
            e2, v2 = up[(J2, M2)]
            rows.append((M1, M2, e2 - e1, (v2 @ DIPOLE[q] @ v1)**2))
    return np.array(rows)


def sigma_centroid(J1, J2, x, gs=2.0):
    """Half the distance between the two sigma centroids, over mu_B*B."""
    low, up = term_levels(1, 2, x, gs), term_levels(2, 2, x, gs)
    c = {}
    for q in (1, -1):
        r = components(J1, J2, q, low, up)
        c[q] = np.sum(r[:, 2]*r[:, 3]) / np.sum(r[:, 3])
    return (c[1] - c[-1]) / (2*x)


x_small = 1e-4
for L in (1, 2):
    lev = term_levels(L, 2, x_small)
    for J in range(max(1, 2-L), L+3):
        slope = (lev[(J, 1)][0] - lev[(J, -1)][0]) / (2*x_small)
        assert abs(slope - lande(L, 2, J)) < 1e-6

print("Projector test: level pairs =", pairs_tested)
print(f"Projector test: largest centroid error = {worst_projector:.1e}")
print(f"Diagonalization at x = mu_B*B/A = {x_small:.0e}")
print("5P(J1)-5D(J2): J1 J2 g1 g2 g_eff(formula) g_eff(diagonalized)")
for J1 in (1, 2, 3):
    for J2 in (J1-1, J1, J1+1):
        g1, g2 = lande(1, 2, J1), lande(2, 2, J2)
        formula = g_effective(J1, g1, J2, g2)
        direct = sigma_centroid(J1, J2, x_small)
        assert abs(formula - direct) < 1e-6
        g2_text = f"{g2:.4f}" if J2 > 0 else "undef."
        print(f"  {J1} {J2} {g1:.4f} {g2_text} {formula:.5f} {direct:.5f}")

# A line whose sigma group has several components: 5P1-5D2
low0, up0 = term_levels(1, 2, 0.0), term_levels(2, 2, 0.0)
rows = components(1, 2, 1, low0, up0)
fraction = rows[:, 3] / rows[:, 3].sum()
P12 = projector(1, 2)
coupled = np.array([P12[1-int(M), 0, 1-int(M), 0] for M in rows[:, 0]])
assert np.allclose(fraction, coupled/coupled.sum(), atol=1e-10)
shift = lande(2, 2, 2)*rows[:, 1] - lande(1, 2, 1)*rows[:, 0]
weighted, plain = np.sum(fraction*shift), np.mean(shift)
assert abs(weighted - g_effective(1, lande(1, 2, 1), 2,
                                  lande(2, 2, 2))) < 1e-10
assert abs(weighted - plain) > 0.1
print("5P1-5D2, q=+1: M1 M2 shift/(mu_B B) strength fraction")
for r, s, f in zip(rows, shift, fraction):
    print(f"  {int(r[0]):+d} {int(r[1]):+d} {s:.3f} {f:.4f}")
print(f"5P1-5D2 weighted mean = {weighted:.4f}, plain mean = {plain:.4f}")

# Fe I 630.25 nm: 5P1-5D0
g_low = lande(1, 2, 1)
g_fe = g_effective(1, g_low, 0, 0.0)
assert abs(g_fe - g_effective(1, g_low, 0, 7.0)) < 1e-12
assert abs(g_fe - 2.5) < 1e-12
print(f"Fe I line: g(5P1) = {g_low:.4f}, g_eff = {g_fe:.4f}")

gs_real = abs(const.physical_constants['electron g factor'][0])
g_real = g_effective(1, lande(1, 2, 1, gs_real), 0, 0.0)
assert abs(g_real - sigma_centroid(1, 0, x_small, gs_real)) < 1e-6
print(f"Electron spin factor = {gs_real:.6f}, then g_eff = {g_real:.5f}")

deviation = [sigma_centroid(1, 0, x) - g_fe for x in (0.01, 0.02)]
ratio = deviation[1] / deviation[0]
assert abs(ratio - 4) < 0.1
print(f"5P1-5D0 model, half sigma distance/x - g_eff at x=0.01: {deviation[0]:.3e}")
print(f"5P1-5D0 model, half sigma distance/x - g_eff at x=0.02: {deviation[1]:.3e}")
print(f"Ratio of the deviations = {ratio:.3f}")

wavelength = 630.25e-9
field = 0.1
mu_B = const.physical_constants['Bohr magneton'][0]
energy_shift = g_fe*mu_B*field
linear = wavelength**2*energy_shift/(const.h*const.c)
photon = const.h*const.c/wavelength
shorter = const.h*const.c/(photon + energy_shift)
assert shorter < wavelength
assert abs((wavelength - shorter)/linear - 1) < 2e-5  # second order
print(f"Wavelength = {wavelength*1e9:.2f} nm, field = {field:.1f} T")
print(f"mu_B*B/h = {mu_B*field/const.h/1e9:.4f} GHz")
print(f"Sigma frequency shift = {energy_shift/const.h/1e9:.3f} GHz")
print(f"Sigma wavelength shift = {linear*1e12:.3f} pm")
print(f"Distance between sigma components = {2*linear*1e12:.3f} pm")
print("checks complete")
```

Running it gives:

```
Projector test: level pairs = 27
Projector test: largest centroid error = 1.8e-15
Diagonalization at x = mu_B*B/A = 1e-04
5P(J1)-5D(J2): J1 J2 g1 g2 g_eff(formula) g_eff(diagonalized)
  1 0 2.5000 undef. 2.50000 2.50000
  1 1 2.5000 1.5000 2.00000 2.00000
  1 2 2.5000 1.5000 1.00000 1.00000
  2 1 1.8333 1.5000 2.00000 2.00000
  2 2 1.8333 1.5000 1.66667 1.66667
  2 3 1.8333 1.5000 1.16667 1.16667
  3 2 1.6667 1.5000 1.83333 1.83333
  3 3 1.6667 1.5000 1.58333 1.58333
  3 4 1.6667 1.5000 1.25000 1.25000
5P1-5D2, q=+1: M1 M2 shift/(mu_B B) strength fraction
  -1 +0 2.500 0.1000
  +0 +1 1.500 0.3000
  +1 +2 0.500 0.6000
5P1-5D2 weighted mean = 1.0000, plain mean = 1.5000
Fe I line: g(5P1) = 2.5000, g_eff = 2.5000
Electron spin factor = 2.002319, then g_eff = 2.50348
5P1-5D0 model, half sigma distance/x - g_eff at x=0.01: -7.500e-06
5P1-5D0 model, half sigma distance/x - g_eff at x=0.02: -3.000e-05
Ratio of the deviations = 4.000
Wavelength = 630.25 nm, field = 0.1 T
mu_B*B/h = 1.3996 GHz
Sigma frequency shift = 3.499 GHz
Sigma wavelength shift = 4.636 pm
Distance between sigma components = 9.272 pm
checks complete
```
